\paragraph{At the formulas.} Take $z$ along $c$, electron energies counted upward, strain to first order, and no shear strains. With $\lambda=D_1\epsilon_{zz}+D_2(\epsilon_{xx}+\epsilon_{yy})$ and $\theta=D_3\epsilon_{zz}+D_4(\epsilon_{xx}+\epsilon_{yy})$, the zone-centre valence edges are
\begin{equation}
E_A=\lambda+\theta+\Delta_1+\Delta_2,\qquad
E_{B,C}=\lambda+u\pm\sqrt{u^2+2\Delta_3^2},
\end{equation}
where $u=(\Delta_1-\Delta_2+\theta)/2$, $\Delta_1$ is the crystal-field parameter and $\Delta_2,\Delta_3>0$ are the spin--orbit parameters. The sums $\epsilon_{xx}+\epsilon_{yy}$ seem to admit unequal in-plane strains. They do not: the formulas assume $\epsilon_{xx}=\epsilon_{yy}$.

\paragraph{Where the assumption enters.} A rotation by $2\pi/3$ about $c$ multiplies the matrix element between orbital states $L_z=1$ and $L_z=-1$ of equal spin by a phase $e^{\pm4\pi i/3}\neq1$. If the strained crystal keeps this rotation, the element vanishes. Unequal strains leave $c$ in place but remove the rotation, and the element becomes $-K$ with $K=D_5(\epsilon_{xx}-\epsilon_{yy})$. In the basis $|1,\uparrow\rangle,|{-1},\uparrow\rangle,|0,\downarrow\rangle$,
\begin{equation}
H=\lambda+\left(\begin{array}{ccc}
a&-K&0\\-K&a-2\Delta_2&\sqrt2\,\Delta_3\\0&\sqrt2\,\Delta_3&0\end{array}\right),
\qquad a=\Delta_1+\Delta_2+\theta .
\end{equation}
The time-reversed block has the same eigenvalues.

\paragraph{The first correction.} The characteristic equation is
\begin{equation}
(E-E_A)(E-E_B)(E-E_C)=K^2(E-\lambda).
\end{equation}
For $|K|$ small against the level separations, put $E=E_j+\delta E_j$ and keep order $K^2$:
\begin{equation}
\delta E_j=\frac{K^2(E_j-\lambda)}{\prod_{i\ne j}(E_j-E_i)},\qquad
\delta E_A=\frac{K^2a}{2(\Delta_2a-\Delta_3^2)} .
\end{equation}

\paragraph{At the crossing.} The last denominator vanishes where $\Delta_2(\Delta_1+\Delta_2+\theta)=\Delta_3^2$, which is the condition $E_A=E_B$. There $E_A-E_C=a+2\Delta_2$, so the characteristic equation gives $\delta E^2(a+2\Delta_2)=K^2a$ to leading order. The crossing opens into a gap linear in $K$:
\begin{equation}
g=2|K|\sqrt{\frac{a}{a+2\Delta_2}}=\frac{2|K|\Delta_3}{\sqrt{\Delta_3^2+2\Delta_2^2}} .
\end{equation}

\paragraph{From stress to $K$.} Let $\sigma_{xx}=\sigma(1+\eta)$, $\sigma_{yy}=\sigma(1-\eta)$, $\sigma_{zz}=0$, with tension positive. Hooke's law gives
\begin{equation}
\epsilon_{xx}+\epsilon_{yy}=\frac{2\sigma}{C_{11}+C_{12}-2C_{13}^2/C_{33}},\qquad
\epsilon_{xx}-\epsilon_{yy}=\frac{2\eta\sigma}{C_{11}-C_{12}},
\end{equation}
and $\epsilon_{zz}=-(C_{13}/C_{33})(\epsilon_{xx}+\epsilon_{yy})$. At fixed $\sigma$, the imbalance $\eta$ therefore leaves $\lambda$ and $\theta$ unchanged and acts through $K$ alone.

\paragraph{Size for CdS stiffness.} The compiled values (Oses 2018) are $C_{11}=83.1$, $C_{12}=50.4$, $C_{13}=46.2$ and $C_{33}=94.8$ GPa. The band parameters are assumed: $\Delta_1=30$ meV, $\Delta_2=20$ meV, $\Delta_3=20$ meV, $D_3=3$ eV, $D_4=-1.5$ eV, $D_5=-1.5$ eV. The energies below thus belong to this model.

At $\sigma=0.1$ GPa and $\eta=0.1$, $K=-0.917$ meV. The A edge shifts by $0.0391$ meV and the B edge by $-0.0334$ meV. Their separation, $13.3$ meV for equal strains, changes by less than one hundredth.

The crossing lies at $\sigma=0.448$ GPa. With the same $\eta$, the gap there is $g=4.75$ meV, where the equal-strain formulas give zero.